# Electrostatic capacitance thickness of a hard-wall film with one gate: a program that tests the result

```python
"""
Result under test: a film of thickness L with hard walls, ground-state density
n(z) = (2/L) sin^2(pi z/L), one gate and zero back field has electrostatic
capacitance thickness t = [1/3 + 5/(8 pi^2)] L. The centroid is L/2.
t = (eps/e^2) d<V>/dN, where V is the Hartree electron energy measured from the
front face, N is the sheet density and eps is the film permittivity.
Units inside: nm, eV, nm^-2. Scaled problem: lengths in L, energies in
hbar^2/(m L^2), coupling g = e^2 N m L^3/(eps hbar^2).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal, solveh_banded
from scipy.optimize import brentq
from scipy.special import expit, j1

# Example inputs: rough typical values for indium oxide and hafnium oxide
L = 2.0
N = 0.1
mass = 0.2
eps_film = 9.0
eps_ox = 18.0
d_ox = 5.0
barrier = 2.0
alpha = 0.4
temperature = 300.0

HB = const.hbar**2 / (const.m_e * const.e) * 1e18      # hbar^2/m_e, eV nm^2
COUL = const.e / const.epsilon_0 * 1e9                 # e/eps0, V nm
kT = const.k * temperature / const.e
pi = np.pi
tau = 1 / 3 + 5 / (8 * pi**2)
t_rigid = tau * L

# Symbolic integration from the density itself
x, y = sp.symbols("x y", positive=True)
cumulative = sp.integrate(2 * sp.sin(sp.pi * y)**2, (y, 0, x))
symbolic_t = sp.integrate(sp.expand((1 - cumulative)**2), (x, 0, 1))
assert abs(float(sp.N(symbolic_t, 20)) - tau) < 1e-12

# Poisson equation for gate oxide, film and back cap
h = 0.005
z = np.arange(-1000, 1001) * h
assert abs(z[0] + d_ox) < 1e-12
mid = 0.5 * (z[1:] + z[:-1])
eps_cell = np.where((mid > 0) & (mid < L), eps_film, eps_ox)
film = (z > -1e-9) & (z < L + 1e-9)
zf = z[film]


def hartree(density):
    """Electron energy for sheet density N; zero at gate, zero back field."""
    c = eps_cell / h
    diagonal = c.copy()
    diagonal[:-1] += c[1:]
    band = np.zeros((2, len(c)))
    band[0, 1:] = -c[1:]
    band[1] = diagonal
    inner = solveh_banded(band, COUL * N * density[1:] * h)
    return np.concatenate(([0.0], inner))


def film_thickness(density):
    """Thickness left after subtraction of the full gate-oxide term."""
    mean = np.sum(density * hartree(density)) * h
    return mean * eps_film / (COUL * N) - d_ox * eps_film / eps_ox


hard = np.zeros_like(z)
hard[film] = 2 / L * np.sin(pi * zf / L)**2
energy = hartree(hard)
front = np.argmin(abs(z))
back = np.argmin(abs(z - L))
V_back = energy[back] - energy[front]
V_mean = np.sum(hard * energy) * h - energy[front]
t_poisson = film_thickness(hard)
assert abs(t_poisson - t_rigid) < 1e-4 * L
assert abs(V_back - COUL * N * L / (2 * eps_film)) < 1e-4
assert abs(V_mean - COUL * N * t_rigid / eps_film) < 1e-4

uniform = np.zeros_like(z)
uniform[film] = 1 / L
uniform[front] *= 0.5
uniform[back] *= 0.5
assert abs(film_thickness(uniform) - L / 3) < 1e-4 * L

# General identity on an asymmetric density
skew = np.zeros_like(z)
skew[film] = zf**2 * (L - zf)**2 * np.exp(-1.7 * zf)
skew /= skew.sum() * h
weights = skew[film] * h
centroid = weights @ zf
separation = weights @ abs(zf[:, None] - zf[None, :]) @ weights
assert abs(film_thickness(skew) - centroid + separation / 2) < 1e-4 * L
assert film_thickness(skew) < centroid

# Self-consistent film in a sine basis
gu, gw = np.polynomial.legendre.leggauss(100)
u = (gu + 1) / 2
w = gw / 2
levels = np.arange(1, 17)
basis = np.sqrt(2) * np.sin(pi * np.outer(u, levels))
harmonics = np.arange(1, 33)
cosines = np.cos(pi * np.outer(u, harmonics))


def scaled_potential(rho):
    a = 2 * (w * rho) @ cosines
    return u - u**2 / 2 - (1 - cosines) @ (a / (pi * harmonics)**2)


def ground(g):
    """Return self-consistent level and total energy per area."""
    rho = basis[:, 0]**2
    for _ in range(200):
        v = scaled_potential(rho)
        matrix = np.diag((pi * levels)**2 / 2)
        matrix = matrix + g * basis.T @ ((w * v)[:, None] * basis)
        values, vectors = eigh(matrix)
        new = (basis @ vectors[:, 0])**2
        change = np.max(abs(new - rho))
        rho = new
        if change < 1e-11:
            mean = np.sum(w * rho * scaled_potential(rho))
            return values[0], g * (values[0] - g * mean) + g**2 * mean / 2
    raise AssertionError("self-consistency not reached")


v0 = scaled_potential(basis[:, 0]**2)
n = levels[1:]
elements = -4 * n / (pi**2 * (n**2 - 1)**2) - (n == 3) / (8 * pi**2)
numeric_elements = basis[:, 1:].T @ (w * v0 * basis[:, 0])
assert np.max(abs(elements - numeric_elements)) < 1e-10
K = np.sum(2 * elements**2 / (pi**2 * (n**2 - 1)))
g_small = 0.2
level_small = ground(g_small)[0]
K_scf = -(level_small - pi**2 / 2 - g_small * tau) / (3 * g_small**2)
assert abs(K_scf / K - 1) < 0.01
unit_energy = HB / (mass * L**2)
g = COUL * N * L / eps_film / unit_energy
step = 0.01
plus, minus, centre = ground(g + step), ground(g - step), ground(g)
energy_slope = (plus[1] - minus[1]) / (2 * step)
assert abs(energy_slope / centre[0] - 1) < 1e-6
t_relaxed = L * (plus[0] - minus[0]) / (2 * step)
t_relaxed_series = L * (tau - 6 * g * K)
assert abs(t_relaxed - t_relaxed_series) < 0.01 * t_rigid

# Density of states and its thermal correction
D = mass / (pi * HB)
fermi_zero = N / D
side = 1000.0
indices = np.arange(-200, 201)
k_square = (2 * pi / side)**2 * (indices[:, None]**2 + indices[None, :]**2)
count = np.sum(HB * k_square / (2 * mass) < fermi_zero)
assert abs(2 * count / side**2 / N - 1) < 0.01
mu_kin = kT * np.log(np.expm1(N / (D * kT)))


def carriers(mu):
    return D * quad(lambda e: expit((mu - e) / kT), 0, mu + 40 * kT,
                    epsabs=1e-12, epsrel=1e-10, limit=200)[0]


assert abs(carriers(mu_kin) / N - 1) < 1e-7
D_thermal = D * (1 - np.exp(-N / (D * kT)))
slope = (carriers(mu_kin + 1e-4) - carriers(mu_kin - 1e-4)) / 2e-4
assert abs(slope / D_thermal - 1) < 1e-4
t_dos = eps_film / (COUL * D_thermal)

# Exchange with the finite width of the film, lengths in L
gs, gws = np.polynomial.legendre.leggauss(60)
s = (gs + 1) / 2
ws = gws / 2
first = (1 - s)[:, None] * s[None, :]
product = 4 * np.sin(pi * first)**2 * np.sin(pi * (first + s[:, None]))**2
pair = 2 * (1 - s) * (product @ ws)
assert abs(np.sum(ws * pair) - 1) < 1e-10
mean_separation = np.sum(ws * pair * s)
assert abs(0.5 - mean_separation / 2 - tau) < 1e-10
theta = s * pi / 2


def exchange_potential(density):
    """Exchange potential at the Fermi circle, in e^2/(eps L)."""
    kf = np.sqrt(2 * pi * density)
    q = 2 * kf * np.cos(theta)
    form = np.exp(-np.outer(q, s)) @ (ws * pair)
    integral = np.sum(ws * pi / 2 * form * theta * 2 * kf * np.sin(theta))
    return -integral / (4 * pi**2)


def exchange_energy(density):
    """Exchange energy per area from the real-space exchange hole."""
    kf = np.sqrt(2 * pi * density)
    kr = np.arange(0.01, 200, 0.02)
    r = kr / kf
    average = (r[:, None] / np.hypot(r[:, None], s[None, :])) @ (ws * pair)
    hole = (2 * j1(kr) / kr)**2
    return -density**2 / 8 * np.sum(hole * average) * 0.02 / kf


nl = N * L**2
dn = 0.01 * nl
from_energy = (exchange_energy(nl + dn) - exchange_energy(nl - dn)) / (2 * dn)
assert abs(from_energy / exchange_potential(nl) - 1) < 5e-3
t_x = L * (exchange_potential(nl + dn) - exchange_potential(nl - dn)) / (2 * dn)

# Finite barriers on both faces, same mass in barrier and film
well = np.where(film, 0.0, barrier)
well[front] = barrier / 2
well[back] = barrier / 2
hop = HB / (2 * mass * h**2)
inside = slice(1, -1)
value, vector = eigh_tridiagonal(2 * hop + well[inside],
                                 -hop * np.ones(len(z) - 3),
                                 select="i", select_range=(0, 0))
E_finite = value[0]
E1 = HB * pi**2 / (2 * mass * L**2)


def matching(e):
    k = np.sqrt(2 * mass * e / HB)
    kappa = np.sqrt(2 * mass * (barrier - e) / HB)
    return k * np.sin(k * L / 2) - kappa * np.cos(k * L / 2)


E_match = brentq(matching, 1e-6, min(E1, barrier) - 1e-6)
assert abs(E_finite / E_match - 1) < 2e-3
leaky = np.zeros_like(z)
leaky[inside] = vector[:, 0]**2 / h
outside = 1 - np.sum(leaky[film]) * h
t_finite = film_thickness(leaky)

# Nonparabolic band: E(1 + alpha E) = hbar^2 k^2/(2m)


def band_energy(parabolic):
    return (np.sqrt(1 + 4 * alpha * parabolic) - 1) / (2 * alpha)


E_fermi_np = band_energy(E1 + fermi_zero)
dos_factor = 1 + 2 * alpha * E_fermi_np
de = 1e-4
inverse_slope = 2 * de / (band_energy(E1 + fermi_zero + de)
                          - band_energy(E1 + fermi_zero - de))
assert abs(inverse_slope / dos_factor - 1) < 1e-6
gap_np = band_energy(4 * E1) - E_fermi_np

# Gate tunnelling exponent along the tilted oxide barrier, hard-wall level.
# Subtracting mu_kin lets the in-plane energy lower the barrier. With equal
# masses and conserved in-plane momentum it does not, and the exponent is
# about 24.
field_film = COUL * N / eps_film
field_ox = COUL * N / eps_ox
height = barrier - E1 - V_mean - mu_kin
assert height - field_ox * d_ox > 0
exponent = 2 * quad(lambda p: np.sqrt(2 * mass * (height - field_ox * p) / HB),
                    0, d_ox)[0]


def capacitance(thickness):
    """Total gate capacitance in uF/cm2."""
    series = d_ox / eps_ox + thickness / eps_film
    return const.epsilon_0 / (series * 1e-9) * 100


C_true = capacitance(t_rigid + t_dos)
C_centroid = capacitance(L / 2 + t_dos)
t_sum = (t_relaxed + t_finite - t_rigid + t_dos / dos_factor + t_x)

print(f"film thickness L: {L:.2f} nm")
print(f"sheet density N: {N * 1e14:.2e} cm^-2")
print(f"sheet charge: {N * const.e * 1e20:.3f} uC/cm2")
print(f"effective mass: {mass:.2f} m_e")
print(f"relative permittivity, film: {eps_film:.1f}")
print(f"relative permittivity, oxide: {eps_ox:.1f}")
print(f"gate oxide thickness: {d_ox:.1f} nm")
print(f"barrier height: {barrier:.1f} eV")
print(f"nonparabolicity: {alpha:.1f} 1/eV")
print(f"temperature: {temperature:.0f} K")
print(f"coefficient t/L: {tau:.6f}")
print(f"t, formula: {t_rigid:.4f} nm")
print(f"t, Poisson solution: {t_poisson:.4f} nm")
print(f"centroid L/2: {L / 2:.4f} nm")
print(f"centroid excess over t: {100 * (L / 2 / t_rigid - 1):.1f} %")
print(f"mean pair separation: {mean_separation * L:.4f} nm")
print(f"mean Hartree energy: {V_mean:.4f} eV")
print(f"Hartree drop across film: {V_back:.4f} eV")
print(f"front field in film: {10 * field_film:.3f} MV/cm")
print(f"field in gate oxide: {10 * field_ox:.3f} MV/cm")
print(f"ground level, hard walls: {E1:.4f} eV")
print(f"zero-temperature Fermi energy: {fermi_zero:.4f} eV")
print(f"density-of-states thickness: {t_dos:.4f} nm")
print(f"gate capacitance with t: {C_true:.4f} uF/cm2")
print(f"gate capacitance with L/2: {C_centroid:.4f} uF/cm2")
print(f"capacitance error from L/2: {100 * (C_centroid / C_true - 1):.2f} %")
print(f"coupling g: {g:.4f} (no unit)")
print(f"relaxation coefficient K: {K:.4e} (no unit)")
print(f"K from self-consistent level: {K_scf:.4e} (no unit)")
print(f"relaxed t, self-consistent: {t_relaxed:.4f} nm")
print(f"relaxed t, leading series: {t_relaxed_series:.4f} nm")
print(f"ground level, finite barriers: {E_finite:.4f} eV")
print(f"charge outside film, interface grid points counted as film: {100 * outside:.2f} %")
print(f"t with finite barriers: {t_finite:.4f} nm")
print(f"exchange thickness, zero temperature, no dielectric images: {t_x:.4f} nm")
print(f"nonparabolic DOS factor: {dos_factor:.4f} (no unit)")
print(f"nonparabolic DOS thickness, zero-temperature factor: {t_dos / dos_factor:.4f} nm")
print(f"second subband above Fermi level, hard walls: {3 * E1 - mu_kin:.3f} eV")
print(f"same gap, nonparabolic: {gap_np:.3f} eV")
print(f"thermal energy: {kT:.5f} eV")
print(f"gate tunnelling exponent, barrier lowered by in-plane energy: {exponent:.2f} (no unit)")
print(f"film thickness terms, ideal sum: {t_rigid + t_dos:.4f} nm")
print(f"film thickness terms, separate corrections added: {t_sum:.4f} nm")
print(f"capacitance, separate corrections added: {capacitance(t_sum):.4f} uF/cm2")
print("no test failed")
```

It prints:

```
film thickness L: 2.00 nm
sheet density N: 1.00e+13 cm^-2
sheet charge: 1.602 uC/cm2
effective mass: 0.20 m_e
relative permittivity, film: 9.0
relative permittivity, oxide: 18.0
gate oxide thickness: 5.0 nm
barrier height: 2.0 eV
nonparabolicity: 0.4 1/eV
temperature: 300 K
coefficient t/L: 0.396659
t, formula: 0.7933 nm
t, Poisson solution: 0.7933 nm
centroid L/2: 1.0000 nm
centroid excess over t: 26.1 %
mean pair separation: 0.4134 nm
mean Hartree energy: 0.1595 eV
Hartree drop across film: 0.2011 eV
front field in film: 2.011 MV/cm
field in gate oxide: 1.005 MV/cm
ground level, hard walls: 0.4700 eV
zero-temperature Fermi energy: 0.1197 eV
density-of-states thickness: 0.6012 nm
gate capacitance with t: 2.0462 uF/cm2
gate capacitance with L/2: 1.9430 uF/cm2
capacitance error from L/2: -5.04 %
coupling g: 4.2217 (no unit)
relaxation coefficient K: 5.7414e-04 (no unit)
K from self-consistent level: 5.7361e-04 (no unit)
relaxed t, self-consistent: 0.7651 nm
relaxed t, leading series: 0.7642 nm
ground level, finite barriers: 0.2714 eV
charge outside film, interface grid points counted as film: 3.33 %
t with finite barriers: 0.7215 nm
exchange thickness, zero temperature, no dielectric images: -0.1293 nm
nonparabolic DOS factor: 1.3941 (no unit)
nonparabolic DOS thickness, zero-temperature factor: 0.4312 nm
second subband above Fermi level, hard walls: 1.291 eV
same gap, nonparabolic: 0.760 eV
thermal energy: 0.02585 eV
gate tunnelling exponent, barrier lowered by in-plane energy: 22.85 (no unit)
film thickness terms, ideal sum: 1.3945 nm
film thickness terms, separate corrections added: 0.9952 nm
capacitance, separate corrections added: 2.2799 uF/cm2
no test failed
```
